# Electron density, phonon emission and drift velocity in GaN channels

Take a GaN channel whose electrons all sit in the lowest subband. With $5\times10^{12}$ electrons per cm², a cold electron gas can first emit optical phonons when it drifts at $1.25\times10^7$ cm/s. With $20\times10^{12}$ cm⁻² it can do so at $0.62\times10^7$ cm/s. The phonon and the band are the same in both cases, yet four times the density halves the velocity.

The cause is the size of the Fermi disc. It gives a clear reason for a saturation velocity that falls with density, but the reason is incomplete. The velocity just quoted is the onset of emission, and a real field can drive electrons past it. In the heated model below, the fall with density is much weaker, and under some conditions it turns into a rise.

## Why a larger disc emits sooner

Take one occupied subband with a parabolic band of mass $m$, two spin states and one valley. At zero temperature the electrons fill a disc of radius $k_F$ in the plane of wavevectors. The sheet density is

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

A field shifts the whole disc by $k_0$ along $x$, the direction of drift. The mean wavevector is then $k_0$, and the drift velocity is $v=\hbar k_0/m$.

To emit a phonon of energy $\hbar\omega$, an electron must drop by $\hbar\omega$ into an empty state. The highest filled state is the leading edge, at $k_F+k_0$. The lowest empty state depends on whether the disc still covers $k=0$.

**Dense channel.** If $k_0\le k_F$, the bottom of the band is filled. The lowest empty states lie at the trailing edge, a distance $k_F-k_0$ from the origin. Emission starts when the two edges differ by one phonon energy:

$$\frac{\hbar^2}{2m}\left[(k_F+k_0)^2-(k_F-k_0)^2\right]=\frac{2\hbar^2k_Fk_0}{m}=\hbar\omega .$$

The squares cancel and leave $4k_Fk_0$ in the bracket. Dividing by $2\hbar k_F$ gives the onset velocity

$$v_{\rm on}=\frac{\hbar k_0}{m}=\frac{\omega}{2k_F}=\frac{\omega}{\sqrt{8\pi n}} .$$

**Dilute channel.** If $k_0\ge k_F$, the state $k=0$ is available. The leading edge then needs the full energy $\hbar\omega$ above the band bottom. With $k_{\rm op}=\sqrt{2m\omega/\hbar}$, the condition is $k_F+k_0=k_{\rm op}$, so

$$v_{\rm on}=\frac{\hbar}{m}(k_{\rm op}-k_F).$$

In the dense case $k_0=k_{\rm op}^2/(4k_F)$, which is no larger than $k_F$ when $k_F\ge k_{\rm op}/2$. At the boundary both expressions give $k_0=k_{\rm op}/2$, and both have slope $dk_0/dk_F=-1$, so they join smoothly. The crossover density is $n_c=k_{\rm op}^2/(8\pi)$. As $n\to0$, the onset becomes the single-electron value $\sqrt{2\hbar\omega/m}$.

The example uses rough typical GaN values: $m=0.20\,m_e$ and $\hbar\omega=0.092$ eV, hence $\omega=1.398\times10^{14}$ s⁻¹ and $k_{\rm op}=0.695$ nm⁻¹. The crossover lies at $1.9\times10^{12}$ cm⁻², so the densities of 5, 10 and $20\times10^{12}$ cm⁻² treated below are all on the dense side. At $10\times10^{12}$ cm⁻²,

$$k_F=\sqrt{2\pi(0.1\ {\rm nm^{-2}})}=0.793\ {\rm nm^{-1}},$$

$$v_{\rm on}=\frac{1.398\times10^{14}\ {\rm s^{-1}}}{2(0.793\times10^{7}\ {\rm cm^{-1}})}=0.88\times10^7\ {\rm cm/s}.$$

The leading edge is then at 0.170 eV and the trailing edge at 0.078 eV, one phonon energy apart. A direct search over filled and empty states, at six densities from 0.3 to $20\times10^{12}$ cm⁻², reproduced the two formulas with a largest relative error of $1.4\times10^{-7}$.

## Why the mass drops out

The reason is easiest to see in the frame that moves with the disc. Let an electron have wavevector $\mathbf p$ measured from the disc's centre, and let the phonon carry away $\mathbf q$. Expanding the squares in the laboratory condition $\varepsilon(\mathbf p+\mathbf k_0)-\varepsilon(\mathbf p+\mathbf k_0-\mathbf q)=\hbar\omega$ gives

$$\varepsilon(\mathbf p-\mathbf q)-\varepsilon(\mathbf p)=\hbar(q_xv-\omega).$$

The right side is the energy left in the disc after emission. A cold disc is in its lowest state and cannot give up energy in its own frame, so $q_xv\ge\omega$. The least velocity belongs to the largest $q$ that the disc can supply cheaply.

For $q\le2k_F$, an electron can move from one point of the rim to another at no energy cost. The condition is $v\ge\omega/q$, which is least at $q=2k_F$. For $q>2k_F$, the cheapest move starts on the rim with $\mathbf p$ along $\mathbf q$ and costs $\hbar^2q(q-2k_F)/2m$. Then

$$v\ge \frac{\omega}{q}+\frac{\hbar q}{2m}-\frac{\hbar k_F}{m}.$$

The derivative of the right side vanishes at $q=k_{\rm op}$. If $k_{\rm op}>2k_F$, that point is allowed and returns the dilute formula. Otherwise the right side rises throughout $q>2k_F$, and the minimum stays at $q=2k_F$. A dense disc therefore emits first by moving electrons across its full diameter. The diameter depends on density alone, which is why the mass disappears.

This also makes the dense result robust against a moderate bend of the band. Let $\varepsilon(1+\alpha\varepsilon)=\gamma$, with $\gamma=\hbar^2k^2/2m$. The mean group velocity over the disc can be written as an integral over its rim:

$$v=\frac{1}{\pi k_F^2\hbar}\int\frac{\partial\varepsilon}{\partial k_x}\,d^2k
=\frac{1}{\pi\hbar k_F}\int_0^{2\pi}\varepsilon\cos\theta\,d\theta .$$

On the rim $\gamma=A+B\cos\theta$, with constants $A$ and $B$. To first order in $\alpha$, $\varepsilon=\gamma-\alpha\gamma^2$, and the part that is odd in $\cos\theta$ is $(B-2\alpha AB)\cos\theta$. The onset condition makes the leading edge higher than the trailing edge by $\hbar\omega$, so this odd part equals $\tfrac12\hbar\omega\cos\theta$. Since $\int_0^{2\pi}\cos^2\theta\,d\theta=\pi$, the result is again $v=\omega/(2k_F)$. For $\alpha=0.19$ eV⁻¹ at $10\times10^{12}$ cm⁻², the required shift $k_0$ grows by 4.6%, while the onset velocity is unchanged to the four decimals computed.

## Why the onset is not a ceiling

Just above onset, few phonons can be emitted. They need $q_x\ge\omega/v$, while the disc supplies momentum cheaply only up to $2k_F$. At $v=1.1\,v_{\rm on}$ this leaves a small patch of wavevectors near $q_x=2k_F$.

The drag is correspondingly weak. For $10\times10^{12}$ cm⁻², electrons held at 10 K and a lattice too cold to supply phonons for absorption, emission balances a field of 0.00025 MV/cm at $1.1\,v_{\rm on}$, 0.0045 MV/cm at $1.5\,v_{\rm on}$ and 0.014 MV/cm at $2\,v_{\rm on}$. If the emitted phonons decay at once, a modest field by the standards of a power device thus carries a cold disc to twice its onset velocity.

Nor can the disc stay cold. Each emission leaves it the energy $\hbar(q_xv-\omega)$. At $2\,v_{\rm on}$ the mean of $q_xv/\omega$ is 1.64, so the average deposit is $0.64\times0.092=0.059$ eV per phonon. The electron temperature rises until the hot electrons lose energy as fast as the field supplies it.

The steady state obeys a simple relation. Let $r_{\mathbf q}$ be the net emission rate per unit area into mode $\mathbf q$, and let optical phonons be the only scatterers. Momentum and energy balance read

$$neE=\sum_{\mathbf q}\hbar q_x r_{\mathbf q},\qquad neEv=\hbar\omega\sum_{\mathbf q}r_{\mathbf q}.$$

Here $e$ and $E$ are positive magnitudes. Dividing the second equation by the first gives

$$v=\frac{\omega}{\langle q_x\rangle},\qquad \langle q_x\rangle=\frac{\sum q_xr_{\mathbf q}}{\sum r_{\mathbf q}} .$$

The onset formula corresponds to $\langle q_x\rangle=2k_F$. If hot electrons lose less momentum per phonon, they drift faster. The quantity $\langle q_x\rangle$ is not an ordinary average, because absorption makes some $r_{\mathbf q}$ negative. Net absorption of backward phonons removes forward momentum and also lowers the net phonon count. Then $\langle q_x\rangle$ can exceed $2k_F$, and a warm gas can be in a steady state below the cold onset.

## What stored phonons change

Emitted optical phonons live for a time $\tau$ before they decay, and meanwhile they can be reabsorbed. To find their number, start from the Fröhlich coupling in a volume $V=AL$:

$$|M_{\mathbf Q}|^2=\frac{e^2\hbar\omega}{2\epsilon_0VQ^2}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right).$$

Here $\kappa_\infty=5.35$ and $\kappa_s=8.9$ are the high-frequency and static dielectric constants. An electron in one subband couples to one combination of all modes that share an in-plane $\mathbf q$. Summing over the perpendicular wavevector uses $\int dq_z/[2\pi(q^2+q_z^2)]=1/(2q)$, so

$$|M_{\mathbf q}|^2=\frac{e^2\hbar\omega}{4\epsilon_0Aq}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right)F(q).$$

The factor $F\le1$ accounts for the thickness of the electron layer. The wavefunction is taken as $z\,e^{-bz/2}$ with mean depth $3/b=2.5$ nm at every density.

For a Fermi distribution $f$ that drifts at $v$ with electron temperature $T_e$, the emission coefficient of a mode is

$$a=\frac{2\pi}{\hbar}|M_{\mathbf q}|^2\,2\sum_{\mathbf p}f_{\mathbf p}(1-f_{\mathbf p-\mathbf q})\,\delta\!\left(\varepsilon_{\mathbf p-\mathbf q}-\varepsilon_{\mathbf p}-\hbar(q_xv-\omega)\right).$$

The absorption coefficient $b_{\rm abs}$ has the two occupations exchanged. The phonon number $N$ relaxes towards its lattice value $N_0$, so in the steady state

$$(N+1)a-Nb_{\rm abs}-\frac{N-N_0}{\tau}=0,\qquad
N=\frac{N_0+\tau a}{1-\tau(a-b_{\rm abs})}.$$

For Fermi functions, $a/b_{\rm abs}=\exp[\hbar(q_xv-\omega)/k_BT_e]$. Modes with $q_xv>\omega$ are therefore amplified by the drifting gas, and a steady state needs $a-b_{\rm abs}<1/\tau$ for each of them.

This shows when the onset would be a true ceiling. Suppose that some other process kept the electrons cold. Then $b_{\rm abs}=0$ for every amplified mode, and $a$ must stay below $1/\tau$. As $\tau$ grows without limit, no emission is tolerable and $v$ cannot exceed $v_{\rm on}$. A channel departs from this limit because its phonons decay and its electrons heat.

The store is large. Since $r_{\mathbf q}$ equals $(N-N_0)/\tau$ per unit area, energy balance gives $\tau eEv/\hbar\omega$ excess phonons per electron. For $\tau=1$ ps, 0.02 MV/cm and $1.18\times10^7$ cm/s, this is 2.6. A circle of radius $2k_F$ contains $\pi(2k_F)^2/(4\pi^2)=2n$ modes per unit area, or two per electron. If all the phonons were in that circle, the mean excess occupation would be 1.3, against $N_0=0.03$ at 300 K.

## How large the density effect is

The table gives steady velocities in $10^7$ cm/s. The lattice is held at 300 K, and densities are in $10^{12}$ cm⁻².

| $\tau$ (ps) | $E$ (MV/cm) | $n=5$ | $n=10$ | $n=20$ |
|---|---|---|---|---|
| 0 | 0.01 | 0.90 | 0.97 | 1.17 |
| 0 | 0.02 | 1.39 | 1.45 | 1.74 |
| 0 | 0.04 | 1.92 | 2.12 | 2.78 |
| 0.3 | 0.01 | 1.23 | 1.13 | 1.09 |
| 0.3 | 0.02 | 1.43 | 1.35 | 1.38 |
| 0.3 | 0.04 | 1.71 | 1.72 | 1.95 |
| 1 | 0.01 | 1.20 | 1.07 | 0.97 |
| 1 | 0.02 | 1.30 | 1.18 | 1.14 |
| 1 | 0.04 | 1.48 | 1.41 | 1.48 |

Without stored phonons, velocity in this model rises with density at all three fields, opposite to the trend of the onset formula. At the lowest field the rise may owe much to the assumed rigid drift, as discussed below. At 0.04 MV/cm the relation $\langle q_x\rangle=\omega/v$ gives 0.73 nm⁻¹ at the lowest density and 0.50 nm⁻¹ at the highest, although the disc diameter has doubled. The calculation does not isolate the reason.

With a lifetime of 1 ps, the expected fall appears at the two lower fields. It is 19% at 0.01 MV/cm and 12% at 0.02 MV/cm for a fourfold density, where the onset falls by 50%. At 0.04 MV/cm it is gone.

The electron temperature changes along with this. The Fermi temperatures $E_F/k_B$ are about 690, 1390 and 2780 K for the three densities. At 0.01 MV/cm and 1 ps the electrons are at 410, 460 and 610 K, below the Fermi temperature each time. At 0.04 MV/cm they are at 1110, 1580 and 2870 K, above the Fermi temperature each time. In the table, the velocity at the highest density is below that at the lowest only in the rows where phonons are stored and all three gases are below their Fermi temperatures. The fall need not be steady: at 0.3 ps and 0.02 MV/cm the velocity rises slightly between the two higher densities. This is a pattern in nine rows, not a proved criterion, and it depends on holding the layer depth fixed. A real layer thins as the density rises, which strengthens the coupling at high density. If the mean depth scales as $n^{-1/3}$ about 2.5 nm at $10\times10^{12}$ cm⁻², the fall at 1 ps becomes 26%, 23% and 21% at the three fields and so survives at 0.04 MV/cm. The rise without stored phonons then shrinks to 4%, 3% and 16%.

Stored phonons do not simply add friction. Momentum leaves the combined system of electrons and phonons only when phonons decay, and reabsorption returns some of it to the electrons. At $5\times10^{12}$ cm⁻² and 0.01 MV/cm, going from zero lifetime to 0.3 ps raises the velocity from 0.90 to $1.23\times10^7$ cm/s. At 0.04 MV/cm the same change lowers it at all three densities.

Saturation is also incomplete. At $10\times10^{12}$ cm⁻² and 1 ps, four times the field gives 1.32 times the velocity. The full numerical output follows the text. Three of its zero-lifetime entries (0.680, 0.931 and 1.261) come from a coarse interpolation that assumes the electrons are always hotter than the lattice, and they are too low. The table gives the values from solving both balance equations directly.

## How far to trust the numbers

Velocities inferred from GaN channels are roughly 1 to $2\times10^7$ cm/s, the same range as most of the table. That agreement does not validate the details, and saturation in real channels is usually measured at fields near 0.1 MV/cm or above, beyond the range of the table. With zero phonon lifetime, the lowest density gives $v/E\approx900$ cm²/Vs at 0.01 MV/cm, with the electron temperature of the drifted distribution about 9 K below that of the lattice. Good channels have low-field mobilities of very roughly 1500 cm²/Vs, even with other scattering present. The two numbers are not strictly comparable: at this drift $\hbar(2k_F)v$ is 0.067 eV, about 2.6 $k_BT$, so the response is no longer linear. The linear mobility of the model at this density is about 1070 cm²/Vs, still below the measured value, so this version of the model has too much drag at low field. The rigidly drifted Fermi distribution contributes to it. In linear response, for given scattering, momentum balance with a rigid drift can underestimate the mobility but cannot overestimate it. The error varies with density. The rigid drift gives 1070, 1320 and 2290 cm²/Vs at the three densities, while the linear Boltzmann equation with the same scattering and no electron–electron collisions gives about 2460, 1500 and 2470 cm²/Vs. The rise with density at 0.01 MV/cm without stored phonons is therefore not secure, nor is the size of the gain when phonons are stored. The unscreened coupling may add to the drag.

The output gives a static screening factor of 1.135 at $q=2k_F$ for $10\times10^{12}$ cm⁻², using $\kappa_s$. That factor applies to a fixed charge. For the phonon's own field the lattice polarisation must not be counted again, so $\kappa_\infty$ takes the place of $\kappa_s$. The coupling amplitude is then divided by $1+0.135\times8.9/5.35=1.22$. At fixed phonon frequency the rate there would fall by a factor of about 1.5, and more at smaller $q$. Applied roughly to the heated model, this static screening weakens the fall with density at 1 ps to about 13% at 0.01 MV/cm and 3% at 0.02 MV/cm. Screening at the phonon frequency can differ from this static estimate.

The single subband is a more serious limit. In a triangular well with half the field of the full sheet charge, the second subband lies 0.22 eV above the first at this density. That estimate is too high for a typical channel, because the electrons screen the field and flatten the well away from the interface. Self-consistent wells give roughly 0.11 to 0.17 eV, depending on the field in the buffer. The leading edge, at 0.17 eV, can then reach the second subband already at onset, and hot electrons occupy it. At $20\times10^{12}$ cm⁻² it can be partly filled even in a cold channel, and slightly so at $10\times10^{12}$ cm⁻² if the buffer field is weak. The $k_F$ in the onset formula is then that of the first subband alone, which raises the onset at the highest density by roughly 2 to 10%, depending on barrier height and buffer field. At the electron temperatures of the 1 ps rows, a self-consistent well puts about 15 to 25% of the electrons in higher subbands at 0.01 MV/cm and about 25 to 35% at 0.02 MV/cm. The heated velocities in the table leave out the higher subbands altogether.

The 0.04 MV/cm rows are the least secure. For $20\times10^{12}$ cm⁻², the largest field balanced in a scan up to 5000 K was 0.047 to 0.058 MV/cm, depending on lifetime. Beyond it this parabolic model offers no steady state in the scan. A real band bends and has higher valleys, so that limit should not be read as a device limit. Impurities, interface roughness and acoustic phonons are also left out, and the lifetimes of 0.3 and 1 ps are rough choices held fixed as density changes.

## What to do in practice

Use $\omega/\sqrt{8\pi n}$ as the scale at which a cold, dense channel begins to emit, and not as the saturation velocity in a device simulator. A velocity law for design should depend on density, field and lattice temperature, and its density exponent should be fitted to the channel in question.

Compare densities at equal field and equal lattice temperature. At $10\times10^{12}$ cm⁻², 0.01 MV/cm and 0.3 ps, warming the lattice from 300 to 450 K lowers the velocity from 1.13 to $0.94\times10^7$ cm/s, or 17%. Quadrupling the density at 300 K lowers it by 12%. Uncontrolled self-heating can thus pass for a density effect. The risk is real, because the dissipated power per area is $neEv$. At $10\times10^{12}$ cm⁻², 0.02 MV/cm and 1 ps it is about 0.38 MW/cm² in the high-field region. Short pulses and a measured channel temperature help to separate the two causes.

Do not lower the density for speed alone without checking the current. At onset, the sheet current $env_{\rm on}=e\omega\sqrt{n/8\pi}$ doubles when density is quadrupled, from 1.0 to 2.0 A/mm between 5 and $20\times10^{12}$ cm⁻². In the heated model at 0.02 MV/cm and 1 ps, it rises by a factor of $4\times1.14/1.30=3.5$. Under those conditions, going back to the lower density gains 14% in velocity and gives up about 70% of the current. That exchange can suit a channel limited by transit time or heat, but it is a poor one where current sets the output power.

## Calculated quantities

```
mass 0.20 m_e; phonon energy 0.092 eV
phonon angular frequency 1.3977e+14 rad/s
dielectric constants 8.9, 5.35; mean depth 2.5 nm
k_op 0.6949 1/nm
crossover density 1.922 e12 cm^-2
worst onset error: state search 1.4e-07, pair criterion 1.4e-03
onset ratio for mass x1.5: 1.00000; log slope -0.5000
n(e12 cm^-2) kF(1/nm) k0(1/nm) E_F(eV) v_on(1e7 cm/s) J(A/mm)
  1.0 0.2507 0.4443 0.0120 2.5716 0.4120
  5.0 0.5605 0.2154 0.0598 1.2469 0.9988
 10.0 0.7927 0.1523 0.1197 0.8817 1.4126
 20.0 1.1210 0.1077 0.2394 0.6234 1.9977
n=10: leading edge 0.1701 eV, trailing 0.0781 eV
cold disc, n=10: v/v_on, emission(1/ps), field(MV/cm), <qx>v/omega
0.9 1.945e-07 2.027e-09 0.899
1.1 2.504e-02 2.530e-04 1.065
1.2 9.091e-02 8.963e-04 1.134
1.5 4.882e-01 4.515e-03 1.329
2.0 1.613e+00 1.376e-02 1.636
lab/moving frame: rate 1.0000, drag 1.0000
grid change: velocity 7.3e-06, field 1.8e-05, largest field 1.1e-03
heated disc, lattice 300 K; v in 1e7 cm/s, Te in K, field in MV/cm
columns at 0.01 | 0.02 | 0.04 MV/cm: v Te v/v_on; 'none' = not reached
last column: largest field in the scan, its v and Te
life(ps) n(e12 cm^-2)
0.0  5.0: 0.680 302 0.55 | 1.261 312 1.01 | 1.924 389 1.54 | 0.0862 3.78 1745
0.0 10.0: 0.931 313 1.06 | 1.450 357 1.64 | 2.117 532 2.40 | 0.0731 4.08 2154
0.0 20.0: 1.174 360 1.88 | 1.738 501 2.79 | 2.778 986 4.46 | 0.0575 4.82 3282
0.3  5.0: 1.231 338 0.99 | 1.428 468 1.15 | 1.713 841 1.37 | 0.0658 2.82 3282
0.3 10.0: 1.131 385 1.28 | 1.347 595 1.53 | 1.717 1255 1.95 | 0.0575 2.65 4051
0.3 20.0: 1.086 527 1.74 | 1.379 945 2.21 | 1.948 2554 3.13 | 0.0474 2.51 5000 scan end
1.0  5.0: 1.201 406 0.96 | 1.300 599 1.04 | 1.477 1110 1.18 | 0.0642 2.26 4051
1.0 10.0: 1.069 461 1.21 | 1.184 744 1.34 | 1.410 1578 1.60 | 0.0577 2.08 5000 scan end
1.0 20.0: 0.974 611 1.56 | 1.140 1108 1.83 | 1.476 2868 2.37 | 0.0480 1.77 5000 scan end
lattice 450 K, life 0.3 ps, n=10:
0.938 526 1.06 | 1.246 717 1.41 | 1.674 1394 1.90 | 0.0568 2.60 4179
nonparabolicity 0.19 1/eV: k0 x1.0461, v_on x1.0000
kT(300 K) 0.0259 eV; kT/phonon energy 0.281; N0 0.0293
static screening factor at q=2kF: 1.135
second subband (triangular well) 0.219 eV above the first
```
